# Why fixed, independent, irreversible sites cannot give S-shaped uptake at constant pressure: a numerical check

```python
"""Result under test: for independent sites filled by first-order events with
fixed rates k, the apparent rate per vacancy h = (d theta/dt)/(1 - theta) obeys
dh/dt = -(variance of k among sites still vacant), so uptake theta(t) is concave.
theta: coverage; S = 1 - theta: vacancy fraction; weights: share of each class.
Example: trimethylaluminium on an oxide, three model classes of site.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq

# ---------- inputs of the example (round model values) ----------
temperature = 473.0                 # K
pressure_torr = 0.010               # Torr
molar_mass = 72.09                  # g/mol
site_density = 4.0                  # 1/nm^2
sticking = np.array([1e-2, 2e-3, 4e-4])
weights = np.array([0.5, 0.3, 0.2])

mass = molar_mass * 1e-3 / const.N_A
thermal = const.k * temperature
flux = pressure_torr * const.torr / np.sqrt(2*np.pi*mass*thermal) * 1e-18
rates = sticking * flux / site_density        # 1/s


def survivors(t):
    """Vacancy fraction, mean rate, rate variance and shares of vacant sites."""
    alive = weights * np.exp(-rates * t)
    vacancy = alive.sum()
    share = alive / vacancy
    mean = share @ rates
    return vacancy, mean, share @ (rates - mean)**2, share


def integrate(rhs, start, times):
    sol = solve_ivp(rhs, (times[0], times[-1]), start, method="DOP853",
                    t_eval=times, rtol=1e-11, atol=1e-13,
                    max_step=times[1] - times[0])
    assert sol.success
    return sol.y


def uptake(factor, times):
    """Coverage when all site rates share factor(time, coverage, bare rate)."""
    def rhs(t, filled):
        bare = rates * (1 - filled)
        return bare * factor(t, weights @ filled, weights @ bare)
    return weights @ integrate(rhs, np.zeros(3), times)


def first_inflection(times, coverage):
    """Time at which an initially upward curvature first changes sign."""
    bend = np.diff(coverage, 2)
    assert bend[0] > 0 and bend.min() < 0
    i = int(np.argmax(bend <= 0))
    step = times[1] - times[0]
    return times[i] + step * bend[i-1] / (bend[i-1] - bend[i])


_, mean0, var0, _ = survivors(0.0)
spread0 = var0 / mean0**2

# ---------- variance law: site equations, random events, formula ----------
step = 1e-3
grid = np.arange(0, 1001) * step
ideal = uptake(lambda t, c, r: 1.0, grid)
assert np.all(np.diff(ideal, 2) < 0)
rng = np.random.default_rng(7)
site_rate = rng.choice(rates, size=1_000_000, p=weights)
fill_time = rng.exponential(1 / site_rate)
worst_formula = worst_events = 0.0
for i in (20, 50, 100, 200):
    log_vac = np.log(1 - ideal[i-1:i+2])
    fall = np.diff(log_vac, 2)[0] / step**2          # equals -dh/dt
    vac, h, var, _ = survivors(grid[i])
    event_var = np.var(site_rate[fill_time > grid[i]])
    worst_formula = max(worst_formula, abs(fall/var - 1))
    worst_events = max(worst_events, abs(event_var/fall - 1))
    bend = np.diff(ideal[i-1:i+2], 2)[0] / step**2
    assert abs(bend / (-vac*(var + h*h)) - 1) < 2e-3
assert worst_formula < 2e-3      # finite-difference error
assert worst_events < 0.03       # sampling noise of the rare fast survivors

total_fall = sum(quad(lambda t: survivors(t)[2], a, b, epsabs=1e-10)[0]
                 for a, b in ((0, 0.1), (0.1, 1), (1, 6)))
assert abs(total_fall / (mean0 - rates.min()) - 1) < 1e-6

# ---------- exponential rate distribution mimics second-order vacancies ----------
t_twin = np.arange(0, 201) * 0.01
twin = integrate(lambda t, s: -s**2, [1.0], t_twin)[0]
moment = [quad(lambda x, n=n: x**n * np.exp(-2*x), 0, np.inf)[0]
          for n in range(3)]                          # survivors at k t = 1
assert abs(twin[100] - moment[0]) < 1e-8
twin_var = moment[2]/moment[0] - (moment[1]/moment[0])**2
assert abs((twin[99] - twin[101])/0.02 / twin_var - 1) < 1e-3

# ---------- common coupling factor: thresholds ----------
d = 1e-5
short = np.array([0, d, 2*d])


def initial_bends(factor):
    """Initial d2(theta)/dt2 and dh/dt by finite differences."""
    c = uptake(factor, short)
    return np.diff(c, 2)[0]/d**2, -np.diff(np.log1p(-c), 2)[0]/d**2


for scale in (0.8, 1.2):
    a = scale * (1 + spread0)
    bend, h_slope = initial_bends(lambda t, c, r: 1 + a*c)
    assert abs(bend / (mean0**2 * (a - 1 - spread0)) - 1) < 0.03
    assert abs(h_slope / (a*mean0**2 - var0) - 1) < 0.03

t_unit = np.arange(0, 401) * 0.005
strong = integrate(lambda t, y: (1 + 4*y)*(1 - y), [0.0], t_unit)[0]
coop_cov = np.interp(first_inflection(t_unit, strong), t_unit, strong)
assert abs(coop_cov - (4 - 1)/(2*4)) < 2e-3
weak = integrate(lambda t, y: (1 + 0.5*y)*(1 - y), [0.0], t_unit)[0]
assert np.all(np.diff(weak, 2) < 0)                  # no S shape
assert np.all(np.diff(np.log(1 - weak), 2) < 0)      # yet h rises

# ---------- sites that must first be activated are not static ----------
dormant_active = integrate(lambda t, y: [-y[0], y[0] - 3*y[1]],
                           [1.0, 0.0], t_unit)
t_act = first_inflection(t_unit, 1 - dormant_active.sum(axis=0))
assert abs(t_act - np.log(3)/2) < 2e-3

# ---------- reversible sites ----------
t_rev = np.arange(0, 151) * 0.02
for _ in range(5):
    ka, kd = 10**rng.uniform(-1, 1, (2, 6))
    w = rng.dirichlet(np.ones(6))
    cov = w @ integrate(lambda t, y: ka*(1-y) - kd*y, np.zeros(6), t_rev)
    assert np.all(np.diff(cov, 2) < 0)
    relax = ka + kd
    gap = w @ (ka/relax) - cov
    q = w * ka/relax * np.exp(-relax)                 # remaining gap at t = 1
    q /= q.sum()
    gap_var = q @ (relax - q @ relax)**2
    gap_fall = np.diff(np.log(gap[49:52]), 2)[0]/0.02**2
    assert abs(gap_fall - gap_var) < 0.01*gap_var + 1e-3
ka, kd = np.array([1.0, 4.2]), np.array([0.0, 0.8])
part = 0.5*integrate(lambda t, y: ka*(1-y) - kd*y,
                     np.array([0.0, 1.0]), t_rev).sum(axis=0)
assert np.all(np.diff(part) > 0)
first_inflection(t_rev, part)                        # partly filled start: S shape

# ---------- logarithmic time axis ----------
log_x = np.linspace(-4, 2, 601)
log_inf = np.exp(first_inflection(log_x, -np.expm1(-np.exp(log_x))))
assert abs(log_inf - 1) < 1e-3
log_t = np.linspace(np.log(1e-4), np.log(5), 601)
first_inflection(log_t, np.array([1 - survivors(x)[0] for x in np.exp(log_t)]))

# ---------- pressure rise: S in time, concave in exposure ----------
rise = 0.010                                         # s, rough valve/mixing time
t_rise = np.arange(0, 401) * 5e-4
ramped = uptake(lambda t, c, r: -np.expm1(-t/rise), t_rise)
t_inf = first_inflection(t_rise, ramped)


def rise_balance(t):
    p = -np.expm1(-t/rise)
    _, k, v, _ = survivors(t - rise*p)
    return np.exp(-t/rise)/rise*k - p*p*(v + k*k)


assert abs(brentq(rise_balance, 1e-5, 0.2) / t_inf - 1) < 5e-3
cov_inf = np.interp(t_inf, t_rise, ramped)
exposure = t_rise + rise*np.expm1(-t_rise/rise)
assert np.all(np.diff(np.diff(ramped)/np.diff(exposure)) < 0)

# ---------- time to 95 % coverage ----------
t95 = brentq(lambda t: survivors(t)[0] - 0.05, 0, 10)
assert abs(np.interp(t95, grid, ideal) - 0.95) < 1e-5
t95_uniform = np.log(20) / mean0

# ---------- gas depletion across a quasi-steady boundary layer ----------
layer, diffusivity = 0.01, 0.02                      # m, m^2/s (rough, 1 Torr)
speed = np.sqrt(8*thermal/(np.pi*mass))
depletion = (weights @ sticking) * speed * layer / (4*diffusivity)
t_long = np.arange(0, 3001) * 2e-3
depleted = uptake(lambda t, c, r: 1/(1 + depletion*r/mean0), t_long)
assert np.all(np.diff(depleted[:501], 2) < 0)
t95_depleted = np.interp(0.95, depleted, t_long)
assert abs(t95_depleted - t95 - depletion*0.95/mean0) < 1e-4
for scale in (0.5, 2.0):
    da = scale * spread0
    _, h_slope = initial_bends(lambda t, c, r: 1/(1 + da*r/mean0))
    assert abs(h_slope / (mean0**2*(da - spread0)/(1+da)**3) - 1) < 0.03

# ---------- steric blocking by methyl groups: covered area only ----------
# (the size of the incoming molecule excludes more area and slows uptake further)
methyl_cover = site_density * 1.5 * np.pi * 0.20**2  # 1.5 groups, radius 0.20 nm
blocked = uptake(lambda t, c, r: 1 - methyl_cover*c, t_long)
assert blocked[-1] > 0.95
t95_blocked = np.interp(0.95, blocked, t_long)
slow_clock = quad(lambda x: 1/(1 - methyl_cover*(1 - survivors(x)[0])), 0, t95)[0]
assert abs(t95_blocked/slow_clock - 1) < 1e-3
_, blocked_slope = initial_bends(lambda t, c, r: 1 - methyl_cover*c)
assert abs(blocked_slope / -(var0 + methyl_cover*mean0**2) - 1) < 0.03

# ---------- saturation value set 5 % too low ----------
usable = grid[grid < 0.98*t95]
false_h = np.array([survivors(t)[1]*survivors(t)[0]/(survivors(t)[0] - 0.05)
                    for t in usable])
turn = int(np.argmin(false_h))
assert 0 < turn < len(usable) - 1 and false_h[-1] > false_h[turn]

# ---------- barrier that keeps desorption below 1 % of the slowest filling ----------
barrier = thermal/const.e * np.log(1e13/(0.01*rates.min()))

print(f"temperature {temperature:.0f} K, pressure {pressure_torr*1e3:.0f} mTorr")
print(f"molar mass {molar_mass:.2f} g/mol, sites {site_density:.1f} per nm^2")
print(f"impinging flux {flux:.4g} per nm^2 per s")
print(f"arrivals per site {flux/site_density:.4g} 1/s")
for s, w, k in zip(sticking, weights, rates):
    print(f"class: sticking {s:.1e}, weight {w:.1f}, rate {k:.3f} 1/s")
print(f"initial mean rate {mean0:.3f} 1/s, variance {var0:.2f} 1/s^2")
print(f"initial variance/mean^2 {spread0:.4f}")
print("time ms | coverage | h 1/s | variance 1/s^2 | slow share of vacancies")
for t in (0, 0.02, 0.05, 0.1, 0.2, 0.5):
    vac, h, var, share = survivors(t)
    print(f"{t*1e3:5.0f} | {1-vac:.4f} | {h:.3f} | {var:.3f} | {share[2]:.4f}")
print(f"largest mismatch, slope of h vs variance: {worst_formula:.1e}")
print(f"largest mismatch, random events vs slope: {worst_events:.1e}")
print(f"time integral of variance {total_fall:.3f} 1/s")
print(f"initial rate minus slowest rate {mean0-rates.min():.3f} 1/s")
print(f"time to 95 % coverage {t95*1e3:.1f} ms")
print(f"exposure to 95 % coverage {t95*pressure_torr*1e3:.3f} mTorr s")
print(f"same, uniform sites of equal initial rate {t95_uniform*1e3:.1f} ms")
print(f"cooperativity a (via mean coverage) needed for upward start {1+spread0:.4f}")
print(f"uniform sites, a = 4: inflection at coverage {coop_cov:.4f}")
print(f"log time axis, uniform sites: inflection at kt = {log_inf:.4f}")
print(f"pressure rise time {rise*1e3:.0f} ms (rough)")
print(f"false inflection at {t_inf*1e3:.2f} ms, coverage {cov_inf:.4f}")
print(f"boundary layer {layer*100:.0f} cm, D {diffusivity*1e4:.0f} cm2/s (rough)")
print(f"mean molecular speed {speed:.1f} m/s")
print(f"depletion number Da {depletion:.4f}")
print(f"initial uptake rate, quasi-steady layer, lowered by factor {1/(1+depletion):.4f}")
print(f"time to 95 % with depletion {t95_depleted*1e3:.1f} ms")
print(f"methyl area fraction at saturation {methyl_cover:.3f} (rough)")
print(f"time to 95 % with blocking by covered area only {t95_blocked*1e3:.0f} ms")
print(f"initial fall of h from blocking by covered area only {methyl_cover*mean0**2:.1f} 1/s^2")
print(f"saturation 5 % too low: h turns up at {usable[turn]*1e3:.0f} ms")
print(f"desorption barrier for 1 % limit {barrier:.3f} eV (prefactor 1e13 1/s)")
print("checks complete")
```

Running it gives:

```
temperature 473 K, pressure 10 mTorr
molar mass 72.09 g/mol, sites 4.0 per nm^2
impinging flux 1.902e+04 per nm^2 per s
arrivals per site 4756 1/s
class: sticking 1.0e-02, weight 0.5, rate 47.557 1/s
class: sticking 2.0e-03, weight 0.3, rate 9.511 1/s
class: sticking 4.0e-04, weight 0.2, rate 1.902 1/s
initial mean rate 27.013 1/s, variance 429.04 1/s^2
initial variance/mean^2 0.5880
time ms | coverage | h 1/s | variance 1/s^2 | slow share of vacancies
    0 | 0.0000 | 27.013 | 429.038 | 0.2000
   20 | 0.3663 | 18.796 | 372.576 | 0.3038
   50 | 0.5853 | 10.429 | 186.421 | 0.4385
  100 | 0.7145 | 5.678 | 40.638 | 0.5791
  200 | 0.8185 | 3.788 | 11.148 | 0.7532
  500 | 0.9202 | 2.148 | 1.811 | 0.9677
largest mismatch, slope of h vs variance: 8.5e-05
largest mismatch, random events vs slope: 5.9e-03
time integral of variance 25.110 1/s
initial rate minus slowest rate 25.110 1/s
time to 95 % coverage 731.7 ms
exposure to 95 % coverage 7.317 mTorr s
same, uniform sites of equal initial rate 110.9 ms
cooperativity a (via mean coverage) needed for upward start 1.5880
uniform sites, a = 4: inflection at coverage 0.3750
log time axis, uniform sites: inflection at kt = 1.0000
pressure rise time 10 ms (rough)
false inflection at 14.26 ms, coverage 0.1566
boundary layer 1 cm, D 200 cm2/s (rough)
mean molecular speed 372.7 m/s
depletion number Da 0.2646
initial uptake rate, quasi-steady layer, lowered by factor 0.7907
time to 95 % with depletion 741.1 ms
methyl area fraction at saturation 0.754 (rough)
time to 95 % with blocking by covered area only 2099 ms
initial fall of h from blocking by covered area only 550.2 1/s^2
saturation 5 % too low: h turns up at 337 ms
desorption barrier for 1 % limit 1.382 eV (prefactor 1e13 1/s)
checks complete
```
